# Why a rigid scissors shift leaves effective masses uncorrected

## Definitions and conventions

Let $H(\mathbf k)$ be the one-electron Hamiltonian of a crystal acting on the cell-periodic part of the Bloch states. Its eigenstates at a given $\mathbf k$ are $|n\rangle$, with energies $E_n(\mathbf k)$. The bands form a valence group, labelled $v$, and a conduction group, labelled $c'$, separated by a gap at every $\mathbf k$ considered, including the conduction valleys when their energies are compared. The lowest conduction state is $|c\rangle$. It is nondegenerate and has its minimum at $\Gamma$. I write $E_{cv}=E_c-E_v>0$.

In the derivation $\hbar=m_e=1$. The symbol $\partial$ means the derivative with respect to $k_x$, the velocity operator is $\partial H$, and the effective mass along $x$ is defined by the curvature, $1/m=\partial^2E_c$.

The projector on the conduction group is
$$P(\mathbf k)=\sum_{c'}|c'\rangle\langle c'| ,$$
where the states are those at the same $\mathbf k$. A rigid scissors correction adds a constant energy $\Delta$ to all of them:
$$\tilde H(\mathbf k)=H(\mathbf k)+\Delta\,P(\mathbf k).\tag{1}$$

## The belief and its appeal

A calculation that underestimates the gap of a direct-gap semiconductor can also give too light an electron. It is then natural to think that opening the gap with (1) repairs the mass as well.

The argument for this comes from perturbation theory. Differentiate $H|c\rangle=E_c|c\rangle$ once:
$$(\partial H)|c\rangle+H|\partial c\rangle=(\partial E_c)|c\rangle+E_c|\partial c\rangle .$$
Projecting on $\langle c|$ gives $\partial E_c=\langle c|\partial H|c\rangle$. Projecting on any other state $\langle n|$ gives
$$\langle n|\partial c\rangle=\frac{\langle n|\partial H|c\rangle}{E_c-E_n}.$$
The phase of $|c\rangle$ can be chosen so that $\langle c|\partial c\rangle=0$. Differentiating $\partial E_c=\langle c|\partial H|c\rangle$ again, and inserting the expansion of $|\partial c\rangle$, yields
$$\partial^2E_c=\langle c|\partial^2H|c\rangle+2\sum_{n\ne c}\frac{|\langle n|\partial H|c\rangle|^2}{E_c-E_n}.\tag{2}$$

For a local potential, $H=\tfrac12(\mathbf p+\mathbf k)^2+V(\mathbf r)$. Then $\partial^2H=1$, and at $\Gamma$ the velocity is $\partial H=p_x$. With $p_{nc}=\langle n|p_x|c\rangle$, equation (2) becomes
$$\frac1m=1+2\sum_v\frac{|p_{vc}|^2}{E_{cv}}+2\sum_{c'\ne c}\frac{|p_{c'c}|^2}{E_c-E_{c'}}.\tag{3}$$
The gap stands in the denominator of the valence term. Replace $E_{cv}$ by $E_{cv}+\Delta$, keep $p_{vc}$, and the electron becomes heavier. Each symbol in (3) has a clear meaning, and the substitution looks harmless.

## The direct refutation

The states $|n\rangle$ are eigenstates of $H$ and of $P$, so they are also eigenstates of $\tilde H$. Since $P|c\rangle=|c\rangle$ and $P|v\rangle=0$,
$$\tilde E_c(\mathbf k)=E_c(\mathbf k)+\Delta,\qquad \tilde E_v(\mathbf k)=E_v(\mathbf k).\tag{4}$$
The derivative of a constant is zero. Hence $\partial^2\tilde E_c=\partial^2E_c$ and $\tilde m=m$. The same holds for the valence masses, for the band velocities and for the energy separations between conduction valleys.

This settles the matter, but it leaves a conflict with the argument from (3). Both cannot be right, and the fault has to be found.

## Where the perturbation argument fails

Equation (2) holds for any smooth Hamiltonian, including $\tilde H$. Equation (3) used a local potential. The scissors term is not local: $P(\mathbf k)$ is built from Bloch states that change with $\mathbf k$. Therefore both $\partial H$ and $\partial^2H$ in (2) acquire new parts, $\Delta\,\partial P$ and $\Delta\,\partial^2P$.

**First derivative.** $H$ and $P$ commute at each $\mathbf k$. Differentiating $HP-PH=0$ gives
$$(\partial H)P-P(\partial H)+H(\partial P)-(\partial P)H=0 .$$
Take the element between $\langle c|$ and $|v\rangle$. The first term vanishes because $P|v\rangle=0$. The second gives $-\langle c|\partial H|v\rangle$ because $\langle c|P=\langle c|$. The last two give $(E_c-E_v)\langle c|\partial P|v\rangle$. Thus
$$\langle c|\partial P|v\rangle=\frac{\langle c|\partial H|v\rangle}{E_{cv}}.\tag{5}$$

Elements within the conduction group follow from $P^2=P$, whose derivative is $(\partial P)P+P(\partial P)=\partial P$. Between $\langle c|$ and $|c'\rangle$ this reads $2\langle c|\partial P|c'\rangle=\langle c|\partial P|c'\rangle$, so the element is zero.

At $\Gamma$ the velocity elements of the scissored Hamiltonian are therefore
$$\langle c|\partial\tilde H|v\rangle=p_{cv}\left(1+\frac{\Delta}{E_{cv}}\right),\qquad \langle c|\partial\tilde H|c'\rangle=p_{cc'}.\tag{6}$$
The interband velocity grows in the same proportion as the transition energy. This has a simple meaning: the ratio of velocity to transition energy fixes how the states turn as $\mathbf k$ changes, and the scissors shift does not alter the states.

**Second derivative.** Differentiate $P^2=P$ twice:
$$(\partial^2P)P+2(\partial P)(\partial P)+P(\partial^2P)=\partial^2P .$$
The expectation value in $|c\rangle$ is $2\langle\partial^2P\rangle+2\langle(\partial P)^2\rangle=\langle\partial^2P\rangle$, so $\langle\partial^2P\rangle=-2\langle(\partial P)^2\rangle$. Insert a complete set of states between the two factors $\partial P$. Conduction states contribute nothing, as just shown, and valence states contribute through (5):
$$\Delta\langle c|\partial^2P|c\rangle=-2\Delta\sum_v\frac{|p_{vc}|^2}{E_{cv}^2}.\tag{7}$$

**The sum.** Put (6) and (7) into (2). The conduction terms keep their numerators and denominators. For each valence state the two contributions are
$$\frac{2|p_{vc}|^2}{E_{cv}+\Delta}\left(\frac{E_{cv}+\Delta}{E_{cv}}\right)^2-\frac{2\Delta|p_{vc}|^2}{E_{cv}^2}
=\frac{2|p_{vc}|^2(E_{cv}+\Delta-\Delta)}{E_{cv}^2}=\frac{2|p_{vc}|^2}{E_{cv}} .\tag{8}$$
This is the valence term of (3) with the old gap. The larger denominator is real, but it is cancelled by the changed velocity and by the curvature of the projector.

## A numerical case

The example is a plane-wave model of a zincblende crystal with lattice constant 0.565 nm and a local pseudopotential. Its form factors are rough, typical empirical values for GaAs. One of them, the symmetric form factor at $|\mathbf G|^2=8(2\pi/a)^2$, is adjusted to set the gap. The value $-0.0109$ Ry gives a direct gap of 0.5 eV and plays the part of a calculation with too small a gap. The value $0.0094$ Ry gives 1.4 eV and serves as the target. All other inputs are held fixed. Neither case is a density-functional calculation, and the target is a reference within the model, not a measurement. Raising the number of plane waves from 259 to 459 moves either gap by about 0.03 meV and either mass by about $2\times10^{-6}\,m_e$.

The low-gap model has $m=0.0271\,m_e$ and the target has $0.0715\,m_e$. The scissors shift needed is $\Delta=1.4-0.5=0.9$ eV.

In the low-gap model the quantity $2\sum_v|p_{vc}|^2$ is 17.95 eV and comes from the three states at the valence top. The valence term of (3) is therefore $17.947/0.5=35.89$, in units of $1/m_e$. The higher conduction bands add $-0.05$. The total is $1+35.89-0.05=36.84$, whose inverse is the mass just quoted.

Now apply the shift. The velocity factor in (6) is $1+0.9/0.5=2.8$. The valence term with the new velocity and the new gap is
$$\frac{17.95\times2.8^2}{1.4}=100.5 ,$$
and (7) predicts a projector term of $-(0.9/0.5)\times35.89=-64.6$. Numerical differentiation of the full scissored matrix with respect to $k_x$ gives 100.500 and $-64.607$. Their sum is 35.893, the uncorrected value. The scissored crystal has the target gap of 1.4 eV and still has a mass of $0.0271\,m_e$. The target mass is 2.6 times larger.

The light hole tells the same story. Along [100] its mass is $0.0275\,m_e$ in the low-gap model, hence also after the shift, against $0.0740\,m_e$ in the target.

## What the tempting formula describes

The substitution in (3) gives a valence term of $17.95/1.4=12.82$, and so
$$\frac1m=1+12.82-0.05=13.77,\qquad m=0.0726\,m_e .$$
This is only about 1.5% above the target mass, which may strengthen the belief. The formula is indeed correct, but for another operator:
$$H_{\rm fr}(\mathbf k)=H(\mathbf k)+\Delta\,P(0).\tag{9}$$
Here the projector is frozen at $\Gamma$. Its derivatives vanish, so the velocity at $\Gamma$ remains $p_x$ and $\partial^2H_{\rm fr}=1$, while the energies at $\Gamma$ are shifted. Equation (2) then gives (3) with the new gap. Diagonalizing (9) near $\Gamma$ and taking the curvature gives $0.0726\,m_e$, in agreement.

The success of (9) in this example rests on the momentum elements. The sum $2\sum_v|p_{vc}|^2$ over the valence top is 17.95 eV in the low-gap model and 18.24 eV in the target, a difference of 1.6%. When a change of potential alters the gap but hardly alters $p$, the mass near a small gap scales almost with the gap. Replacing 17.95 by 18.24 turns the valence term into 13.03 and accounts for the remaining 1.5% of the mass.

Operator (9) is thus a correction of band-edge energies in a $\mathbf k\cdot\mathbf p$ expansion about $\Gamma$. It is not a full-band correction. A proper crystal Hamiltonian at $\mathbf k+\mathbf G$ is related to that at $\mathbf k$ by the factor $e^{i\mathbf G\cdot\mathbf r}$, which leaves its spectrum the same. The frozen projector does not transform in this way, so (9) does not give periodic bands.

## Conditions and limits

The result requires a constant shift. If $\Delta$ depends on $\mathbf k$, equation (4) gives
$$\frac1{\tilde m}=\frac1m+\partial^2\Delta .$$
To reach the target mass in the example, the shift would need a curvature of $1/0.07153-1/0.02714=13.98-36.85=-22.87$ in units of $1/m_e$. It must fall away from $\Gamma$. The valleys show the same trend on a larger scale. Measured from the conduction minimum, the L and X points lie at 0.73 and 1.18 eV in the low-gap model, but at 0.27 and 0.36 eV in the target. Measured from the valence top at $\Gamma$, the conduction states must therefore rise by 0.90 eV at $\Gamma$, by $0.90+0.27-0.73=0.43$ eV at L (using unrounded energies), and by 0.08 eV at X. These amounts belong to this model, in which one form factor is changed; another source of the gap error can distribute the correction differently.

The result also requires a gap to start from. With the form factor set to $-0.05$ Ry, the highest state counted as valence and the lowest counted as conduction coincide at $\Gamma$. The projector is then undefined there, and (1) cannot be applied.

Finally, an unchanged mass need not be a wrong mass. Suppose the correct Hamiltonian has the same $p_{vc}$ and a gap larger by $\Delta$. The valence term of (3) is then too large by the fraction $\Delta/E_{cv}$, relative to its correct value. For $\Delta=0.9$ eV and $E_{cv}=0.5$ eV the fraction is 1.8. For $\Delta=0.6$ eV and $E_{cv}=4$ eV it is 0.15. The defect is severe where a small gap dominates the curvature, and mild where the coupled bands lie several eV apart.

## Consequence for a channel

Consider electrons in one parabolic subband of a thin film at $T=300$ K, with sheet density $n_s=10^{12}$ cm$^{-2}$. SI units are used from here on. The injection velocity is the mean of $v_x$ over the occupied states with $k_x>0$. In polar coordinates the angular integral of $\cos\theta$ over the half plane is 2, and that of 1 is $\pi$. With $x=\hbar^2k^2/(2mk_BT)$, the element $k\,dk$ is proportional to $dx$ and the speed is $\sqrt{2k_BTx/m}$, so
$$v_{\rm inj}=\frac2\pi\sqrt{\frac{2k_BT}{m}}\;\frac{\int_0^\infty\sqrt x\,f\,dx}{\int_0^\infty f\,dx},\qquad f=\frac1{1+e^{x-\eta}} .\tag{10}$$
Here $\eta$ is the Fermi energy above the subband edge divided by $k_BT$. Counting both spins, $n_s=(mk_BT/\pi\hbar^2)\ln(1+e^\eta)$ fixes it. This is the equilibrium filling, with both directions of motion occupied, and the numbers below refer to it. In a ballistic channel at high drain bias mainly the forward half is filled; the same density then needs a larger $\eta$, and the velocities are higher.

At low density $f\propto e^{-x}$, the ratio of integrals is $\sqrt\pi/2$, and $v_{\rm inj}=\sqrt{2k_BT/\pi m}$. An error in the mass enters as a square root. The velocities are $3.27\times10^7$ cm/s with the scissored mass and $2.01\times10^7$ cm/s with the target mass, a ratio of 1.62.

At high density $f$ is a step at $x=\eta$. The ratio of integrals is $\tfrac23\sqrt\eta$, and $v_{\rm inj}=(4/3\pi)\hbar k_F/m$. Since $k_F=\sqrt{2\pi n_s}$ does not contain the mass, the error now enters in full.

The chosen density lies between these limits: $\eta=3.4$ for the scissored mass and 1.0 for the target. Equation (10) gives $4.99\times10^7$ and $2.41\times10^7$ cm/s. At fixed density the scissored bands overestimate the injection velocity by a factor of 2.1 in the parabolic model.

That factor is itself reduced by nonparabolicity. At $k_F=0.251$ nm$^{-1}$ the low-gap band lies at 77 meV where the parabola gives 88 meV; for the target the values are 32.7 and 33.5 meV. Confinement also reduces the mass ratio. Hard walls 10 nm apart impose roughly $k_z=\pi/L=0.314$ nm$^{-1}$. At this $k_z$ the bulk bands have in-plane masses of $0.0414\,m_e$ in the low-gap model and $0.0791\,m_e$ in the target, increases of 53% and 11%. The mass ratio falls from 2.6 to 1.9, and the nondegenerate velocity ratio from 1.62 to $\sqrt{1.91}=1.38$. The error shrinks but remains.

For comparison with real GaAs, the room-temperature gap is roughly 1.4 eV, the electron mass roughly $0.07\,m_e$, and the L valley lies roughly 0.3 eV above $\Gamma$. The target model is close to these. Its X valley is somewhat low. The model omits spin-orbit coupling; adding a rough valence splitting of 0.34 eV lowers the target gap to 1.29 eV and its mass by 1%, and lowers the low-gap mass by 8%. A real film also breaks the assumption of a parabolic subband with the bulk mass. For the target, the 11% mass increase lowers the velocity by about 5% in the nondegenerate limit and 10% in the degenerate one. Real barriers are finite, which weakens confinement, and scattering keeps a real device below its ballistic limit; neither effect is calculated here.

For transport within a band, a rigid shift is therefore suitable when the gap is wrong but the masses, the nonparabolicity and the valley separations, all of which it leaves as they were, have been checked and found adequate. This rule does not extend to tunnelling through the gap, which depends on how the valence and conduction bands join at complex $\mathbf k$ and is not treated here, and interband velocity elements must carry the factor in (6). When the band shapes are not adequate, the correction must act on the Hamiltonian that produces them, or must depend on $\mathbf k$, and the resulting masses need their own check. The numerical output lists the values used here.

## Computed values

```
lattice constant 0.565 nm; plane waves 259, check 459
symmetric form factors (Ry), |G|^2 key: {3: -0.23, 11: 0.06}
antisymmetric form factors (Ry), |G|^2 key: {3: 0.07, 4: 0.05, 11: 0.01}
fitted V8S: low -0.01086 Ry, target 0.00941 Ry
scissors shift 0.900 eV
gap with V8S = -0.05 Ry: 0.000000 eV
[low] gap 0.5000 eV
[low] electron mass 0.02714 m_e
[low] light-hole mass along [100] 0.02751 m_e
[low] momentum energy 2|p|^2/m_e 17.947 eV
[low] L and X above Gamma: 0.734, 1.176 eV
[low] cutoff shift: gap -0.025 meV, mass -0.000002 m_e
[low] with spin-orbit 0.34 eV: gap 0.3867 eV, mass 0.02492 m_e
[low] energy at k_F: band 76.61 meV, parabola 88.19 meV
[low] energy at pi/L: band 113.24 meV, parabola 138.54 meV
[low] in-plane mass at k_z = pi/L 0.04139 m_e
[low] injection velocity: nondegenerate 3.266, Fermi 4.990 1e7 cm/s
[low] (E_F - E_subband)/kT 3.378
[target] gap 1.4000 eV
[target] electron mass 0.07153 m_e
[target] light-hole mass along [100] 0.07397 m_e
[target] momentum energy 2|p|^2/m_e 18.239 eV
[target] L and X above Gamma: 0.265, 0.359 eV
[target] cutoff shift: gap -0.029 meV, mass -0.000002 m_e
[target] with spin-orbit 0.34 eV: gap 1.2867 eV, mass 0.07072 m_e
[target] energy at k_F: band 32.72 meV, parabola 33.47 meV
[target] energy at pi/L: band 50.76 meV, parabola 52.57 meV
[target] in-plane mass at k_z = pi/L 0.07914 m_e
[target] injection velocity: nondegenerate 2.012, Fermi 2.408 1e7 cm/s
[target] (E_F - E_subband)/kT 0.974
inverse mass, low model: valence term 35.893 /m_e
inverse mass, low model: conduction term -0.051 /m_e
scissored: valence term, dressed velocity 100.500 /m_e
scissored: projector second-derivative term -64.607 /m_e
scissored: sum of these two 35.893 /m_e
tempting valence term, bare p and new gap 12.819 /m_e
velocity factor at the gap 2.8000
mass from scissored operator 0.02714 m_e
mass with projector frozen at Gamma 0.07263 m_e
target/scissored mass ratio 2.635
frozen/target mass ratio 1.015
[110]/[100] inverse-mass difference, target 6.2e-09
T 300 K, kT 25.85 meV, sheet density 1.0e+12 cm^-2, film 10 nm
k_F 0.2507 1/nm, pi/L 0.3142 1/nm
```
